# Correlated errors in the energy difference of two hafnia polymorphs: test program

```python
# Result under test: two energies with standard errors s1, s2 and error
# correlation r have a difference with standard error
#     sd = sqrt(s1^2 + s2^2 - 2 r s1 s2),
# which is 20 meV for s1 = s2 = 100 meV and r = 0.98.
# Errors are calculated minus true energies, in meV per formula unit (f.u.).
# Phase 1 is non-polar (monoclinic), phase 2 is polar; difference = 2 - 1.
# The film data are rough typical inputs for a hafnia memory capacitor.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import linprog, minimize_scalar
from scipy.stats import norm


def sd_formula(s1, s2, r):
    return np.sqrt(s1**2 + s2**2 - 2 * r * s1 * s2)


def moments(prob, e1, e2):
    """Means, standard errors, correlation and sd of e2-e1 by direct sums."""
    m1, m2 = np.sum(prob * e1), np.sum(prob * e2)
    s1 = np.sqrt(np.sum(prob * (e1 - m1)**2))
    s2 = np.sqrt(np.sum(prob * (e2 - m2)**2))
    r = np.sum(prob * (e1 - m1) * (e2 - m2)) / (s1 * s2)
    diff = e2 - e1
    sd = np.sqrt(np.sum(prob * (diff - np.sum(prob * diff))**2))
    return m1, m2, s1, s2, r, sd


def close(a, b, rel=1e-8):
    return abs(a - b) <= rel * max(abs(a), abs(b))


s, r = 100.0, 0.98
sd = sd_formula(s, s, r)
sd_uncorrelated = sd_formula(s, s, 0.0)

# Joint normal density integrated on a grid
axis = np.linspace(-800, 800, 401)
g1, g2 = np.meshgrid(axis, axis, indexing="ij")
quadratic = (g1**2 - 2 * r * g1 * g2 + g2**2) / (s**2 * (1 - r**2))
density = np.exp(-quadratic / 2) / (2 * np.pi * s**2 * np.sqrt(1 - r**2))
weight = density * (axis[1] - axis[0])**2
assert close(weight.sum(), 1.0)
_, _, q1, q2, qr, sd_grid = moments(weight, g1, g2)
assert close(q1, s) and close(q2, s) and close(qr, r)
assert close(sd_grid, sd) and close(sd, 20.0)

# Skewed discrete distribution with unequal errors and non-zero means
table = np.array([[0.30, 0.05, 0.01], [0.04, 0.25, 0.06], [0.02, 0.07, 0.20]])
t1, t2 = np.meshgrid([-60.0, 10.0, 170.0], [-90.0, 35.0, 120.0], indexing="ij")
m1, m2, a1, a2, ar, sd_table = moments(table, t1, t2)
assert close(sd_table, sd_formula(a1, a2, ar))
assert close(sd_table**2, (a1 - a2)**2 + 2 * (1 - ar) * a1 * a2)
rms_table = np.sqrt(np.sum(table * (t2 - t1)**2))
assert close(rms_table, np.hypot(sd_table, m2 - m1))

# Shared and private parts, all eight sign combinations equally likely
shared, private = s * np.sqrt(r), s * np.sqrt(1 - r)
signs = np.array(np.meshgrid([-1, 1], [-1, 1], [-1, 1])).reshape(3, -1)
err1 = shared * signs[0] + private * signs[1]
err2 = shared * signs[0] + private * signs[2]
_, _, b1, b2, br, sd_parts = moments(np.full(8, 1 / 8), err1, err2)
assert close(b1, s) and close(b2, s) and close(br, r) and close(sd_parts, sd)


# Diagonalization of the covariance matrix
def modes(corr):
    low, high = np.linalg.eigvalsh(s**2 * np.array([[1, corr], [corr, 1]]))
    return np.sqrt(2 * low), np.sqrt(high / 2)  # difference, mean


sd_mode, sd_mean = modes(r)
assert close(sd_mode, sd) and close(sd_mean, s * np.sqrt((1 + r) / 2))
assert modes(0.49)[0] > s > modes(0.51)[0]
slope = -s**2 / sd
step = 1e-5
slope_numeric = (modes(r + step)[0] - modes(r - step)[0]) / (2 * step)
assert close(slope, slope_numeric, 1e-5)

# Two-valued errors: same sign with probability 0.99
p_same = 0.99
pair_prob = np.array([p_same, p_same, 1 - p_same, 1 - p_same]) / 2
pair1 = s * np.array([1, -1, 1, -1])
pair2 = s * np.array([1, -1, -1, 1])
_, _, c1, c2, cr, sd_pair = moments(pair_prob, pair1, pair2)
assert close(c1, s) and close(c2, s) and close(cr, r) and close(sd_pair, sd)

# Chance that the error of the difference exceeds the calculated gap
gap = 80.0
wrong = norm.sf(gap / sd)
wrong_uncorrelated = norm.sf(gap / sd_uncorrelated)


def wrong_by_conditioning(corr):
    width = s * np.sqrt(1 - corr**2)
    return quad(lambda e: norm.pdf(e, scale=s)
                * norm.sf((e + gap - corr * e) / width),
                -1000, 1000, points=[-400, 0], epsabs=1e-13, limit=400)[0]


assert close(wrong, wrong_by_conditioning(r), 1e-6)
assert close(wrong_uncorrelated, wrong_by_conditioning(0.0), 1e-6)
wrong_pair = np.sum(pair_prob[pair2 - pair1 > gap])

# Largest tail for given mean and variance, by linear programming
ratio = gap / sd
bound = 1 / (1 + ratio**2)
points = np.arange(-40, 41) * 0.25  # error in units of sd
worst = linprog(-(points >= ratio - 1e-9).astype(float),
                A_eq=np.array([np.ones_like(points), points, points**2]),
                b_eq=[1, 0, 1], bounds=(0, None), method="highs")
assert worst.success and close(-worst.fun, bound, 1e-6)
assert wrong < wrong_pair < bound

# Effects outside a static bulk energy difference (rough film data), for a
# polar domain aligned with the applied field, with its bound charge screened
# and the same volume per f.u. in both phases
meV = 1e-3 * const.e
volume = 0.034e-27          # m^3 per f.u.
polarization = 0.50         # C/m^2
field = 2e8                 # V/m
surface_excess = 0.3        # J/m^2, monoclinic minus polar
grain = 10e-9               # m, grain diameter
temperature = 300.0         # K
phonon = 40.0               # meV, mean phonon energy
softening = 0.03            # relative, polar phase softer
young, poisson, strain = 210e9, 0.3, 0.01
kT = const.k * temperature / meV

shift_field = -polarization * field * volume / meV
area, thickness = 1e-12, 10e-9
film_work = polarization * area * field * thickness
assert close(shift_field, -film_work / (area * thickness / volume) / meV)

shift_surface = -6 * surface_excess * volume / grain / meV
units_in_grain = 4 * np.pi / 3 * (grain / 2)**3 / volume
grain_energy = surface_excess * 4 * np.pi * (grain / 2)**2
assert close(shift_surface, -grain_energy / units_in_grain / meV)


def free_energy(quantum):
    return quantum / 2 + kT * np.log(1 - np.exp(-quantum / kT))


def free_energy_levels(quantum):
    levels = (np.arange(500) + 0.5) * quantum
    return -kT * np.log(np.sum(np.exp(-levels / kT)))


soft = phonon * (1 - softening)
shift_vibration = 9 * (free_energy(soft) - free_energy(phonon))
assert close(shift_vibration,
             9 * (free_energy_levels(soft) - free_energy_levels(phonon)))

shift_strain = young / (1 - poisson) * strain**2 * volume / meV
lame = young * poisson / ((1 + poisson) * (1 - 2 * poisson))
shear = young / (2 * (1 + poisson))


def elastic(normal_strain):  # meV per f.u., free surface along the normal
    trace = 2 * strain + normal_strain
    squares = 2 * strain**2 + normal_strain**2
    return (lame / 2 * trace**2 + shear * squares) * volume / meV


relaxed = minimize_scalar(elastic, bounds=(-0.05, 0.05), method="bounded",
                          options={"xatol": 1e-9})
assert relaxed.success and close(relaxed.fun, shift_strain, 1e-6)

total_shift = shift_field + shift_surface + shift_vibration + shift_strain
gap_in_use = gap + total_shift

bias = 15.0
other_s = 110.0
print(f"standard error of each energy: {s:.0f} meV")
print(f"correlation of errors: {r:.2f}")
print(f"variance of difference: {sd**2:.1f} meV^2")
print(f"standard error of difference: {sd:.2f} meV")
print(f"same by integration of joint density: {sd_grid:.2f} meV")
print(f"same for correlation 0: {sd_uncorrelated:.1f} meV")
print(f"shared part of error: {shared:.2f} meV")
print(f"private part of each error: {private:.2f} meV")
print(f"standard error of mean energy: {sd_mean:.2f} meV")
print(f"slope d(sd)/dr: {slope:.0f} meV")
for corr in (0.97, 0.975, 0.985, 0.99):
    print(f"sd of difference at r = {corr:.3f}: {modes(corr)[0]:.2f} meV")
print(f"sd for errors {s:.0f} and {other_s:.0f} meV, r = {r:.2f}: "
      f"{sd_formula(s, other_s, r):.2f} meV")
print(f"sd for the same errors, r = 1: {sd_formula(s, other_s, 1):.2f} meV")
print(f"rms error with bias difference {bias:.0f} meV: "
      f"{np.hypot(sd, bias):.2f} meV")
print(f"two-valued errors, chance of equal sign: {p_same:.2f}")
print(f"two-valued errors, sd of difference: {sd_pair:.2f} meV")
print(f"calculated gap (rough input): {gap:.0f} meV per f.u.")
print(f"gap / sd, r = {r:.2f}: {ratio:.2f}")
print(f"gap / sd, r = 0: {gap / sd_uncorrelated:.3f}")
print(f"chance of wrong order, normal, r = {r:.2f}: {wrong:.2e}")
print(f"chance of wrong order, normal, r = 0: {wrong_uncorrelated:.3f}")
print(f"chance of wrong order, two-valued errors: {wrong_pair:.4f}")
print(f"upper bound for any zero-mean errors: {bound:.4f}")
print(f"volume per f.u. (rough): {volume * 1e27:.3f} nm^3")
print(f"polarization (rough): {polarization * 100:.0f} uC/cm2")
print(f"field (rough): {field * 1e-8:.1f} MV/cm")
print(f"surface energy excess (rough): {surface_excess:.1f} J/m^2")
print(f"grain diameter (rough): {grain * 1e9:.0f} nm")
print(f"temperature: {temperature:.0f} K")
print(f"mean phonon energy (rough): {phonon:.0f} meV")
print(f"softening in polar phase (assumed): {softening * 100:.0f} %")
print(f"Young modulus (rough): {young * 1e-9:.0f} GPa")
print(f"Poisson ratio (rough): {poisson:.1f}")
print(f"biaxial strain of polar phase (assumed): {strain * 100:.0f} %")
print(f"gap shift by field: {shift_field:.1f} meV per f.u.")
print(f"gap shift by surface: {shift_surface:.1f} meV per f.u.")
print(f"gap shift by vibrations: {shift_vibration:.1f} meV per f.u.")
print(f"gap shift by strain: {shift_strain:.1f} meV per f.u.")
print(f"sum of shifts: {total_shift:.1f} meV per f.u.")
print(f"gap with field on, aligned domain: {gap_in_use:.1f} meV per f.u.")
print(f"gap with field on / sd: {gap_in_use / sd:.2f}")
print(f"chance of wrong order, field on, normal: {norm.sf(gap_in_use / sd):.3f}")
print("all tests passed")
```

Printed output:

```
standard error of each energy: 100 meV
correlation of errors: 0.98
variance of difference: 400.0 meV^2
standard error of difference: 20.00 meV
same by integration of joint density: 20.00 meV
same for correlation 0: 141.4 meV
shared part of error: 98.99 meV
private part of each error: 14.14 meV
standard error of mean energy: 99.50 meV
slope d(sd)/dr: -500 meV
sd of difference at r = 0.970: 24.49 meV
sd of difference at r = 0.975: 22.36 meV
sd of difference at r = 0.985: 17.32 meV
sd of difference at r = 0.990: 14.14 meV
sd for errors 100 and 110 meV, r = 0.98: 23.24 meV
sd for the same errors, r = 1: 10.00 meV
rms error with bias difference 15 meV: 25.00 meV
two-valued errors, chance of equal sign: 0.99
two-valued errors, sd of difference: 20.00 meV
calculated gap (rough input): 80 meV per f.u.
gap / sd, r = 0.98: 4.00
gap / sd, r = 0: 0.566
chance of wrong order, normal, r = 0.98: 3.17e-05
chance of wrong order, normal, r = 0: 0.286
chance of wrong order, two-valued errors: 0.0050
upper bound for any zero-mean errors: 0.0588
volume per f.u. (rough): 0.034 nm^3
polarization (rough): 50 uC/cm2
field (rough): 2.0 MV/cm
surface energy excess (rough): 0.3 J/m^2
grain diameter (rough): 10 nm
temperature: 300 K
mean phonon energy (rough): 40 meV
softening in polar phase (assumed): 3 %
Young modulus (rough): 210 GPa
Poisson ratio (rough): 0.3
biaxial strain of polar phase (assumed): 1 %
gap shift by field: -21.2 meV per f.u.
gap shift by surface: -38.2 meV per f.u.
gap shift by vibrations: -8.4 meV per f.u.
gap shift by strain: 6.4 meV per f.u.
sum of shifts: -61.5 meV per f.u.
gap with field on, aligned domain: 18.5 meV per f.u.
gap with field on / sd: 0.93
chance of wrong order, field on, normal: 0.177
all tests passed
```
